# Shear softening of a cubic crystal by reorienting tetragonal defects: test program

```python
"""
Result under test: tetragonal defects (density n, elastic dipole P_par along one
cube axis, P_perp along the other two, D = P_par - P_perp) that reorient freely
change the shear modulus C' = (C11-C12)/2 by -n D^2/(6 k T), and do not change
C44 or the bulk modulus through reorientation.
Energy of a defect in tensor strain eps: -P:eps.  Units: eV, nm, K; moduli are
printed in GPa.  The spring crystal below is a model, not a computation of Ta.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import logsumexp

K_B = const.k / const.e                    # eV/K
GPA = const.e / 1e-27 / 1e9                # GPa per (eV/nm^3)

# Rough typical inputs: oxygen in bcc tantalum
a = 0.33                                   # lattice constant, nm
Cp_GPa, C44_GPa = 52.0, 83.0               # shear moduli of the host
D = 7.0                                    # dipole anisotropy, eV
c = 1.0e-3                                 # oxygen per metal atom
T = 673.0                                  # K
Q_hop, tau_0 = 1.1, 1e-14                  # hop barrier eV, prefactor s
kT = K_B * T
Cp, C44 = Cp_GPa / GPA, C44_GPa / GPA      # eV/nm^3
atom_volume = a**3 / 2
n = c / atom_volume
soft = n * D**2 / (6 * kT)                 # predicted lowering of C'

# ---- Test: enumerate all orientations of four defects, differentiate F ----
n_def, P_perp = 4, -1.0
variants = P_perp * np.ones((3, 3)) + D * np.eye(3)
totals = np.array([sum(variants[v] for v in conf)
                   for conf in itertools.product(range(3), repeat=n_def)])
volume = n_def / n


def free_energy_density(normal_strain):
    return -kT * logsumexp(totals @ normal_strain / kT) / volume


h = 1e-4
unit = np.eye(3) * h
dC = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        dC[i, j] = sum(s * t * free_energy_density(s * unit[i] + t * unit[j])
                       for s in (1, -1) for t in (1, -1)) / (4 * h * h)
dC11, dC12 = dC[0, 0], dC[0, 1]
dCp_enum = (dC11 - dC12) / 2
dB_enum = (dC11 + 2 * dC12) / 3
assert abs(dCp_enum / -soft - 1) < 1e-3
assert abs(dC11 / (-2 * n * D**2 / (9 * kT)) - 1) < 1e-3
assert abs(dC12 / (n * D**2 / (9 * kT)) - 1) < 1e-3
assert abs(dB_enum) < 1e-3 * soft

# ---- Nonlinear spring supercell: bcc host with an octahedral interstitial ----
k_near, k_next = 1.5 * C44 * a, Cp * a     # springs giving the host C44 and C'
k_int, rest_int = 300.0, 0.66 * a          # interstitial springs, eV/nm^2 and nm


def build_bonds(L, axis):
    """Bond list of an L*L*L bcc cell; axis = defect axis, None = perfect."""
    sites = [p for p in itertools.product(range(2 * L), repeat=3)
             if p[0] % 2 == p[1] % 2 == p[2] % 2]
    index = {p: m for m, p in enumerate(sites)}

    def find(p):
        return index[tuple(int(q) % (2 * L) for q in p)]

    bonds = []
    near = [(1, s, t) for s in (1, -1) for t in (1, -1)]
    nxt = [(2, 0, 0), (0, 2, 0), (0, 0, 2)]
    for p in sites:
        for step in near + nxt:
            d = np.array(step) * a / 2
            k = k_near if step in near else k_next
            bonds.append((index[p], find(np.add(p, step)), d, k,
                          np.linalg.norm(d)))
    count = len(sites)
    if axis is not None:
        centre = np.ones(3, int)
        centre[axis] = 0
        for step in itertools.product((-1, 0, 1), repeat=3):
            on_axis = abs(step[axis]) == 1 and np.abs(step).sum() == 1
            in_plane = step[axis] == 0 and np.abs(step).sum() == 2
            if on_axis or in_plane:
                bonds.append((count, find(centre + np.array(step)),
                              np.array(step) * a / 2, k_int, rest_int))
        count += 1
    i, j, d, k, r = zip(*bonds)
    return (np.array(i), np.array(j), np.array(d), np.array(k),
            np.array(r), count)


def relax(bonds, strain):
    """Newton relaxation at fixed cell; returns energy and dipole -dE/dstrain."""
    i, j, d, k, r, count = bonds
    u = np.zeros((count, 3))
    shift = 100.0 * np.kron(np.ones((count, count)) / count, np.eye(3))
    for _ in range(40):
        vec = d @ (np.eye(3) + strain) + u[j] - u[i]
        length = np.linalg.norm(vec, axis=1)
        unit_vec = vec / length[:, None]
        pull = (k * (length - r))[:, None] * unit_vec
        grad = np.zeros((count, 3))
        np.add.at(grad, j, pull)
        np.add.at(grad, i, -pull)
        ratio = (r / length)[:, None, None]
        block = k[:, None, None] * (
            ratio * unit_vec[:, :, None] * unit_vec[:, None, :]
            + (1 - ratio) * np.eye(3))
        H = np.zeros((count, count, 3, 3))
        np.add.at(H, (i, i), block)
        np.add.at(H, (j, j), block)
        np.add.at(H, (i, j), -block)
        np.add.at(H, (j, i), -block)
        H = H.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count) + shift
        if np.abs(grad).max() < 1e-10:
            np.linalg.cholesky(H)          # fails unless a true minimum
            energy = 0.5 * np.sum(k * (length - r)**2)
            return energy, -pull.T @ d
        u -= np.linalg.solve(H, grad.ravel()).reshape(count, 3)
    raise AssertionError("relaxation did not converge")


mode_cp = np.diag([1.0, -1.0, 0.0])
mode_44 = np.array([[0, 1.0, 0], [1.0, 0, 0], [0, 0, 0]])


def supercell_study(L, step=2e-4):
    """Dipole, frozen curvature and thermal curvature in both shear modes."""
    perfect = build_bonds(L, None)
    cells = [build_bonds(L, axis) for axis in range(3)]
    rest = [relax(cell, np.zeros((3, 3))) for cell in cells]
    E_rest = np.array([x[0] for x in rest])
    P = rest[0][1]
    out = {"D": P[0, 0] - P[1, 1], "P": P}
    for name, mode in (("cp", mode_cp), ("44", mode_44)):
        plus = np.array([relax(cell, step * mode)[0] for cell in cells])
        minus = np.array([relax(cell, -step * mode)[0] for cell in cells])
        host = (relax(perfect, step * mode)[0]
                + relax(perfect, -step * mode)[0]) / step**2
        frozen = np.mean(plus + minus - 2 * E_rest) / step**2
        F = [-kT * logsumexp(-E / kT) for E in (plus, E_rest, minus)]
        thermal = (F[0] - 2 * F[1] + F[2]) / step**2
        out["slope_" + name] = (plus - minus) / (2 * step)
        out["host_" + name] = host / (4 * L**3 * a**3)
        out["alpha_" + name] = (host - frozen) / 4
        out["reorient_" + name] = (thermal - frozen) / 4
    return out


cell3, cell4 = supercell_study(3), supercell_study(4)
for cell in (cell3, cell4):
    Dm = cell["D"]
    expected = -Dm**2 / (6 * kT)           # modulus change times cell volume
    assert abs(Dm) > 1.0
    assert abs(cell["host_cp"] / Cp - 1) < 1e-3
    assert abs(cell["host_44"] / C44 - 1) < 1e-3
    assert np.allclose(cell["slope_cp"], [-Dm, Dm, 0], atol=1e-3 * abs(Dm))
    assert np.allclose(cell["slope_44"], 0, atol=1e-3 * abs(Dm))
    assert abs(cell["reorient_cp"] / expected - 1) < 2e-3
    assert abs(cell["reorient_44"]) < 2e-3 * abs(expected)

# ---- Test: relaxation time and frequency factor from the master equation ----
hop, omega, x_drive = 1.0, 2.0, 0.01


def master(t, p):
    bias = x_drive * np.cos(omega * t) * np.array([1.0, -1.0, 0.0])
    rate = hop * np.exp((bias[:, None] - bias[None, :]) / 2)   # to row, from col
    return rate @ p - rate.sum(axis=0) * p


period = 2 * np.pi / omega
times = 6 * period + np.arange(200) * period / 200
sol = solve_ivp(master, (0, 7 * period), np.ones(3) / 3, t_eval=times,
                rtol=1e-9, atol=1e-12, max_step=period / 50)
in_phase = 2 * np.mean((sol.y[0] - sol.y[1]) * np.cos(omega * times))
factor_num = in_phase / (2 * x_drive / 3)
factor_formula = 1 / (1 + (omega / (3 * hop))**2)
assert abs(factor_num / factor_formula - 1) < 1e-3


# ---- Strain beyond lowest order: softening under a built-in strain ----
def softening_ratio(direction, x):
    """Orientational variance at bias x relative to that at zero bias."""
    g = np.array(direction, float)
    p = np.exp(x * g - logsumexp(x * g))
    return (p @ g**2 - (p @ g)**2) / (np.mean(g**2) - np.mean(g)**2)


axial, planar = (2, -1, -1), (1, -1, 0)
assert abs((softening_ratio(axial, 1e-3) - 1) / 1e-3 - 1) < 0.01
assert abs((softening_ratio(planar, 1e-2) - 1) / (-0.5e-4) - 1) < 0.01


# ---- Single occupancy of each site: one site per orientation per atom ----
def occupancy_ratio(conc, x=1e-3):
    bias = x * np.array([1.0, -1.0, 0.0])

    def occupation(mu):
        return 1 / (np.exp(-bias - mu) + 1)

    mu = brentq(lambda m: occupation(m).sum() - conc, -40, 40, xtol=1e-13)
    occ = occupation(mu)
    return (occ[0] - occ[1]) / (2 * x * conc / 3)


assert abs(occupancy_ratio(0.6) - (1 - 0.6 / 3)) < 1e-4
site_effect = 1 - occupancy_ratio(c)
assert abs(site_effect - c / 3) < 1e-5

# ---- Independence at fixed stress instead of fixed strain ----
X = soft / Cp
T_c = n * D**2 / (6 * K_B * Cp)
e_host = 1e-6                              # host strain under the stress
weights = np.exp(D * e_host / kT * np.array([1.0, -1.0, 0.0]))
weights /= weights.sum()
e_defects = n * D * (weights[0] - weights[1]) / 2 / (2 * Cp)
Cp_fixed_stress = Cp * e_host / (e_host + e_defects)
assert abs(Cp_fixed_stress / (Cp / (1 + X)) - 1) < 1e-6
Cp_fixed_strain = Cp + dCp_enum


def tau(temperature):
    return tau_0 * np.exp(Q_hop / (K_B * temperature))


print("INPUTS (rough typical values, O in bcc Ta)")
print(f"lattice constant           {a:.3f} nm")
print(f"host C', C44               {Cp_GPa:.1f}, {C44_GPa:.1f} GPa")
print(f"dipole anisotropy D        {D:.1f} eV")
print(f"oxygen per metal atom      {100*c:.2f} %")
print(f"temperature                {T:.0f} K")
print(f"hop barrier, prefactor     {Q_hop:.2f} eV, {tau_0:.0e} s")
print("MAIN RESULT")
print(f"kT                         {kT:.5f} eV")
print(f"volume per metal atom      {atom_volume:.5f} nm^3")
print(f"defect density n           {n:.5f} nm^-3")
print(f"shape strain D/(2C' vol)   {D/(2*Cp*atom_volume):.3f}")
print(f"1 eV/nm^3                  {GPA:.5f} GPa")
print(f"n D^2/(6kT)                {soft:.4f} eV/nm^3")
print(f"C' change, formula         {-soft*GPA:.4f} GPa")
print(f"C' change, enumeration     {dCp_enum*GPA:.4f} GPa")
print(f"C11 change, enumeration    {dC11*GPA:.4f} GPa")
print(f"C12 change, enumeration    {dC12*GPA:.4f} GPa")
print(f"bulk change, |value|       {abs(dB_enum)*GPA:.1e} GPa")
print(f"relative softening X       {100*X:.3f} %")
print("SPRING SUPERCELL (model), 54 and 128 host atoms")
print(f"P_par, 54 atoms            {cell3['P'][0,0]:.4f} eV")
print(f"P_perp, 54 atoms           {cell3['P'][1,1]:.4f} eV")
for label, key in (("D from residual stress", "D"),
                   ("reorientation, C' * V", "reorient_cp"),
                   ("polarizability, C'", "alpha_cp"),
                   ("polarizability, C44", "alpha_44")):
    v3, v4 = cell3[key], cell4[key]
    print(f"{label:26s} {v3:.4f}, {v4:.4f} eV; shift {v4-v3:.4f} eV")
print(f"-D^2/(6kT), both cells     {-cell3['D']**2/(6*kT):.4f}, "
      f"{-cell4['D']**2/(6*kT):.4f} eV")
print(f"reorientation, C44 * V     {abs(cell4['reorient_44']):.1e} eV (finite-step residue; zero by symmetry)")
print("NEGLECTED EFFECTS AND LIMITS")
print(f"polarizability shift C'    {-n*cell4['alpha_cp']*GPA:.4f} GPa")
print(f"polarizability shift C44   {-n*cell4['alpha_44']*GPA:.4f} GPa")
print(f"interaction scale T_c      {T_c:.2f} K")
print(f"C' independent at strain   {Cp_fixed_strain*GPA:.4f} GPa")
print(f"C' independent at stress   {Cp_fixed_stress*GPA:.4f} GPa")
for e in (1e-4, 1e-3):
    x = D * e / kT
    print(f"strain e = {100*e:.2f} %: De/kT    {x:.4f}")
    print(f"  softening factor, axial  {softening_ratio(axial, x):.4f}")
    print(f"  softening factor, planar {softening_ratio(planar, x):.4f}")
print(f"site exclusion lowers by   {100*site_effect:.4f} %")
print(f"relaxation time at {T:.0f} K   {tau(T):.2e} s")
print(f"relaxation time at 300 K   {tau(300.0):.2e} s")
print(f"omega*tau in rate test     {omega/(3*hop):.4f}")
print(f"in-phase factor, num/form  {factor_num:.5f}, {factor_formula:.5f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values, O in bcc Ta)
lattice constant           0.330 nm
host C', C44               52.0, 83.0 GPa
dipole anisotropy D        7.0 eV
oxygen per metal atom      0.10 %
temperature                673 K
hop barrier, prefactor     1.10 eV, 1e-14 s
MAIN RESULT
kT                         0.05799 eV
volume per metal atom      0.01797 nm^3
defect density n           0.05565 nm^-3
shape strain D/(2C' vol)   0.600
1 eV/nm^3                  0.16022 GPa
n D^2/(6kT)                7.8369 eV/nm^3
C' change, formula         -1.2556 GPa
C' change, enumeration     -1.2556 GPa
C11 change, enumeration    -1.6741 GPa
C12 change, enumeration    0.8371 GPa
bulk change, |value|       6.8e-11 GPa
relative softening X       2.415 %
SPRING SUPERCELL (model), 54 and 128 host atoms
P_par, 54 atoms            3.2504 eV
P_perp, 54 atoms           -1.3941 eV
D from residual stress     4.6445, 4.5990 eV; shift -0.0455 eV
reorientation, C' * V      -61.9911, -60.7823 eV; shift 1.2088 eV
polarizability, C'         -3.5937, -3.5418 eV; shift 0.0519 eV
polarizability, C44        -3.5071, -3.5111 eV; shift -0.0040 eV
-D^2/(6kT), both cells     -61.9926, -60.7837 eV
reorientation, C44 * V     2.5e-05 eV (finite-step residue; zero by symmetry)
NEGLECTED EFFECTS AND LIMITS
polarizability shift C'    0.0316 GPa
polarizability shift C44   0.0313 GPa
interaction scale T_c      16.25 K
C' independent at strain   50.7444 GPa
C' independent at stress   50.7740 GPa
strain e = 0.01 %: De/kT    0.0121
  softening factor, axial  1.0118
  softening factor, planar 0.9999
strain e = 0.10 %: De/kT    0.1207
  softening factor, axial  1.0947
  softening factor, planar 0.9928
site exclusion lowers by   0.0333 %
relaxation time at 673 K   1.73e-06 s
relaxation time at 300 K   3.01e+04 s
omega*tau in rate test     0.6667
in-phase factor, num/form  0.69230, 0.69231
ALL CHECKS PASSED
```
